\section*{Why migrating vacancies in oxygen-rich silicon form VO rather than divacancies}

\section{Two competing captures}

\textbf{Q:} I irradiate Czochralski silicon with MeV electrons and find many more vacancy-oxygen pairs than divacancies. Yet a vacancy should be at least as keen to join another vacancy as to join an oxygen atom, and two vacancies approach each other faster because both move. Why does oxygen win?

\textbf{A:} We have to compare how often each kind of encounter happens. Let $v$ be the density of free vacancies, $D$ their diffusivity and $O$ the density of interstitial oxygen. I assume that oxygen is immobile and randomly placed, that capture is irreversible on contact, and that no long-range force acts. The contact distances are $R_O$ for a vacancy with oxygen and $R_{VV}$ for two vacancies. I count divacancies, $V_2$, formed by migration, not those which a recoil creates directly. The equations hold in any consistent units, atomic units included.

Take one oxygen atom. Around it the steady vacancy density $c(r)$ obeys $\nabla^2c=0$, vanishes at $r=R_O$ and tends to $v$ far away. The spherical solution and the inward flow through the contact sphere are
\begin{equation}
c(r)=v\left(1-\frac{R_O}{r}\right),\qquad
4\pi R_O^2 D\,c'(R_O)=4\pi R_O D\,v .
\end{equation}
The second result uses $c'(R_O)=v/R_O$. Multiplying by the density of oxygen atoms gives the rate of VO formation per volume,
\begin{equation}
K_O\,O\,v,\qquad K_O=4\pi R_O D,\qquad \tau=\frac{1}{K_O O},
\end{equation}
where $\tau$ is the vacancy lifetime. This mean-field rate requires $R_O$ to be small compared with the oxygen spacing.

\textbf{Q:} And for two vacancies the diffusivity doubles?

\textbf{A:} Yes. Independent displacements add their variances, so the separation diffuses with $2D$. One pair therefore has the capture coefficient $4\pi R_{VV}(2D)$. But $v$ vacancies per volume make $v^2/2$ distinct pairs per volume squared, since pairing $i$ with $j$ is the same as pairing $j$ with $i$. The formation rate is
\begin{equation}
\frac{v^2}{2}\,4\pi R_{VV}(2D)=K_{VV}v^2,\qquad K_{VV}=4\pi R_{VV}D .
\end{equation}
The factor two from motion is cancelled by the factor one half from counting. Each event does remove two vacancies, which matters in the balance equation. Dividing the two formation rates gives
\begin{equation}
\frac{\text{rate of }V_2}{\text{rate of VO}}
=\frac{K_{VV}v^2}{K_O O v}=\frac{R_{VV}}{R_O}\,\frac{v}{O}.
\label{eq:branch}
\end{equation}
At given densities, $D$ has dropped out. The radii are both of atomic scale, so their ratio is of order one. What decides is $v/O$: a wandering vacancy finds oxygen because free vacancies are scarce.

\section{Steady irradiation}

\textbf{Q:} How scarce are they while the beam is on?

\textbf{A:} Let $G$ be the rate per volume at which isolated vacancies survive recombination with their own interstitials and begin to migrate. Ignoring for now the small amount of oxygen already consumed,
\begin{equation}
\frac{dv}{dt}=G-K_O O v-2K_{VV}v^2 .
\end{equation}
If $2K_{VV}v\ll K_O O$, the last term can be dropped. In the steady state $v=G/(K_O O)=G\tau$, and Eq.~\eqref{eq:branch} becomes
\begin{equation}
\frac{V_2}{\mathrm{VO}}\simeq\frac{R_{VV}}{R_O}\frac{G}{K_O O^2}
=\frac{R_{VV}\,G}{4\pi R_O^2 D\,O^2}.
\label{eq:steady}
\end{equation}
Oxygen enters twice. It competes for each vacancy, and it also lowers the density of possible vacancy partners. Fast migration helps VO for the second reason: at fixed $G$, a larger $D$ leaves fewer vacancies free at any moment.

\textbf{Q:} Please put numbers in.

\textbf{A:} I take rough values: $T=300$ K, $O=10^{18}$ cm$^{-3}$, an electron flux of $10^{13}$ cm$^{-2}$s$^{-1}$ and $0.1$ surviving vacancies per cm of electron path. Then
\begin{equation}
G=10^{13}\times0.1=10^{12}\ \text{cm}^{-3}\text{s}^{-1}.
\end{equation}
An exposure of $1000$ s makes $N=10^{15}$ cm$^{-3}$ migrating vacancies in all. With a diffusivity prefactor of $10^{-3}$ cm$^2$/s and a migration energy of $0.45$ eV,
\begin{equation}
D=10^{-3}\,e^{-0.45\,\mathrm{eV}/k_BT}=2.76\times10^{-11}\ \text{cm}^2/\text{s}.
\end{equation}
For $R_O=0.5$ nm this gives $K_O=1.73\times10^{-17}$ cm$^3$/s, so that $\tau=1/(K_OO)=0.058$ s and $v=G\tau=5.8\times10^{10}$ cm$^{-3}$. I give the vacancy pair the larger radius, $R_{VV}=0.8$ nm, to favour the divacancy. Even so,
\begin{equation}
\frac{V_2}{\mathrm{VO}}=\frac{0.8}{0.5}\times
\frac{5.77\times10^{10}}{10^{18}}=9.2\times10^{-8}.
\end{equation}

\textbf{Q:} Does the inverse-square dependence survive when oxygen is being used up?

\textbf{A:} It does while $N\ll O$, provided the exposure is much longer than $\tau$, so that the steady state fills most of it. A vacancy can also reach an existing VO and form $V_2O$. Give that reaction the radius $R_O$ too. After $n$ vacancies per volume have been absorbed, the next one meets a VO instead of free oxygen with probability of about $n/O$. To leading order in $N/O$,
\begin{equation}
V_2O\simeq\int_0^N\frac{n}{O}\,dn=\frac{N^2}{2O},\qquad
\mathrm{VO}\simeq N-2\,V_2O\simeq N\left(1-\frac{N}{O}\right).
\label{eq:v2o}
\end{equation}
The factor two appears because each $V_2O$ contains two of the $N$ vacancies. I integrated the rate equations numerically with these reactions included, holding $G$, $D$ and the exposure fixed:
\begin{center}
\begin{tabular}{ccc}
$O$ (cm$^{-3}$) & $V_2$/VO, rate equations & Eq.~\eqref{eq:steady}\\
$10^{18}$ & $9.25\times10^{-8}$ & $9.24\times10^{-8}$\\
$10^{17}$ & $9.33\times10^{-6}$ & $9.24\times10^{-6}$\\
$10^{16}$ & $1.02\times10^{-3}$ & $0.92\times10^{-3}$
\end{tabular}
\end{center}
In the last row $N/O=0.1$. Equation~\eqref{eq:v2o} then leaves about $0.9N$ as VO, which alone would raise the ratio by about eleven per cent; a slightly smaller yield of $V_2$ brings the rise above the simple law down to ten. In the first row $V_2O/\mathrm{VO}\simeq N/(2O)=5\times10^{-4}$. This is small, but it far exceeds $V_2$/VO: in the model, accumulated VO is a much likelier partner than another free vacancy.

\section{Pulses and frozen vacancies}

\textbf{Q:} My accelerator is pulsed. Could a sufficiently intense pulse reverse the result?

\textbf{A:} Not for spatially uncorrelated vacancies with $N\ll O$. Let $g(t)$ be any generation rate, with $\int g\,dt=N$. Oxygen capture alone removes vacancies at the rate $v/\tau$, and every other sink lowers $v$ further. Hence
\begin{equation}
v(t)\le\int_{-\infty}^{t}g(s)\,e^{-(t-s)/\tau}\,ds .
\end{equation}
Square this and integrate over $t$. For two birth times $s$ and $s'$, both vacancies are present only after the later time $m=\max(s,s')$, and
\begin{equation}
\int_m^\infty e^{-(2t-s-s')/\tau}dt
=\frac{\tau}{2}e^{-(2m-s-s')/\tau}
=\frac{\tau}{2}e^{-|s-s'|/\tau},
\end{equation}
because $2m-s-s'=|s-s'|$. Therefore
\begin{equation}
\int v^2dt\le\frac{\tau}{2}\iint g(s)g(s')\,e^{-|s-s'|/\tau}ds\,ds'
\le\frac{\tau N^2}{2}.
\label{eq:double}
\end{equation}
The last step replaces the exponential by its largest value, one. Multiplying by $K_{VV}$ and using $K_{VV}\tau=R_{VV}/(R_OO)$ gives
\begin{equation}
\frac{V_2}{N}\le\frac{R_{VV}}{R_O}\,\frac{N}{2O}.
\label{eq:bound}
\end{equation}
To allow for depletion, replace $O$ by $O-N$, with $O$ the initial density: each vacancy consumes at most one oxygen atom, so at least that many remain free. Neither flux nor diffusivity appears in the bound. It is strict within the rate equations, which use steady capture coefficients; early capture, before the density profiles have formed, speeds up both reactions, and for the radii used here its two effects on the yield of a sudden release nearly cancel. For the example it is $1.6\times10^{15}/(2\times10^{18})=8\times10^{-4}$. The vacancies missing from $V_2$ are not hidden in $V_2O$ either, since Eq.~\eqref{eq:v2o} makes that share equally small in order of magnitude. Most must therefore be in VO.

\textbf{Q:} How close can a real pulse shape come to that limit?

\textbf{A:} If all vacancies are released at once, $s=s'$ for every pair and the exponential in Eq.~\eqref{eq:double} equals one. The rate equations give $V_2/N=7.98\times10^{-4}$, just below the bound. For a square pulse of length $\tau$, put $x=s/\tau$, $y=s'/\tau$ and $u=|x-y|$. The bound is reduced by the factor
\begin{equation}
\int_0^1\!\!\int_0^1e^{-|x-y|}dx\,dy
=2\int_0^1(1-u)e^{-u}du
=2\left[u e^{-u}\right]_0^1=\frac{2}{e}\simeq0.74 .
\end{equation}
This predicts $5.9\times10^{-4}$, and the rate equations give $5.88\times10^{-4}$.

Sudden release also describes vacancies frozen in by cold irradiation and later warmed. With the same $0.45$ eV barrier, the lifetime at $150$ K is $2.1\times10^6$ s, far longer than the exposure, so they accumulate. Vacancies with a much lower barrier would have to be kept colder. During warming $D$ changes, but $K_{VV}$ and $K_O$ change in proportion. In the variable $\theta=\int dt/\tau$ the competition is the same, and the yield does not depend on the warming schedule.

\section{Vacancies born as neighbours}

\textbf{Q:} You keep saying ``uncorrelated''. One energetic recoil can make two vacancies a few nanometres apart. They do not need a high average density to meet.

\textbf{A:} That is the important exception. Let $p(r)$ be the probability that two vacancies born at separation $r$ meet before oxygen captures either. In a short time $dt$ the pair survives oxygen with probability $1-2K_OO\,dt$, since either member may be caught. The separation diffuses with $2D$, so averaging over its displacement changes $p$ by $2D\,dt\,\nabla^2p$. Thus
\begin{equation}
p=(1-2K_OO\,dt)(p+2D\,dt\,\nabla^2p).
\end{equation}
Keeping the terms of first order in $dt$,
\begin{equation}
\nabla^2p=\frac{K_OO}{D}\,p=\frac{p}{L^2},\qquad
L=\frac{1}{\sqrt{4\pi R_OO}} .
\end{equation}
Both factors of two cancel. Put $p=w/r$, for which $\nabla^2p=w''/r$. Then $w''=w/L^2$. The growing exponential is excluded because $p\to0$ at large $r$, and $p(R_{VV})=1$ fixes the constant:
\begin{equation}
p(r)=\frac{R_{VV}}{r}\,e^{-(r-R_{VV})/L}.
\label{eq:p}
\end{equation}
The prefactor is the chance of meeting in three dimensions without oxygen; the exponential is the effect of oxygen. For $r\ll L$ oxygen hardly changes this chance. If also $r>2R_{VV}$, the vacancies miss each other more often than not, simply because space is large compared with the target.

Here $O=10^{-3}$ nm$^{-3}$, so $L=12.6$ nm. For a chosen separation of $3$ nm,
\begin{equation}
p=\frac{0.8}{3}\,e^{-2.2/12.6}=0.22 .
\end{equation}

\textbf{Q:} Can a smooth average over oxygen be trusted at such short distances?

\textbf{A:} I tested it with random walks among explicitly placed oxygen atoms. At $3$ nm, $2000$ vacancy pairs gave $p=0.225$, against $0.224$ from Eq.~\eqref{eq:p}. At $6$ nm, $7000$ pairs gave $0.086$ against $0.088$; without oxygen the value would be $0.133$. The lifetime of a lone vacancy in the same arrangement was $0.96$ of $\tau$. Extra capture before the steady density profile has formed would act in that direction, but I offer this as a likely cause, not a proven one.

\textbf{Q:} Then how many divacancies do these neighbours add?

\textbf{A:} Suppose a fraction $f$ of vacancies is born in such pairs. Per vacancy there are $f/2$ pairs, so they yield $fp/2$ divacancies and use up $fp$ vacancies. Neglecting $V_2O$ and uncorrelated meetings, the rest form VO:
\begin{equation}
\frac{V_2}{\mathrm{VO}}=\frac{fp/2}{1-fp},\qquad
\mathrm{VO}>V_2\iff1-fp>\frac{fp}{2}\iff fp<\frac23 .
\label{eq:corr}
\end{equation}
With $f=0.1$, $fp=0.0224$ and the ratio is $0.0112/0.9776=0.011$, or about $87$ VO for each divacancy. Correlated birth raises the ratio by five orders of magnitude above the steady uncorrelated value, yet VO still dominates.

The two routes respond differently to your controls. Under a steady beam, with the other settings fixed, $N\ll O$ and an exposure much longer than $\tau$, uncorrelated $V_2$/VO is proportional to flux and to $1/O^2$. The correlated part is independent of flux and depends on oxygen weakly when $r\ll L$.

\section{What this says about a real wafer}

\textbf{Q:} Which of these numbers would you defend for my sample?

\textbf{A:} The oxygen density is typical in order of magnitude for Czochralski silicon. The capture radii, the surviving-vacancy yield and especially $f$ and the birth separation are rough choices, so $87$ is an illustration, not a prediction. The assumption of independent birth matters greatly: relaxing it moved the ratio from $10^{-7}$ to $10^{-2}$. Your measured divacancies also include those made directly by recoils, which this calculation does not predict. Later reactions with self-interstitials are left out and not sized.

Two further effects, capture by donors and breakup of VO, are small here. For $10^{15}$ cm$^{-3}$ charged donors attracting oppositely charged vacancies, I take as capture radius the distance at which the Coulomb energy equals $k_BT$, $4.8$ nm in silicon. Their capture rate relative to oxygen is then $4.8\times10^{15}/(0.5\times10^{18})\simeq0.01$ for singly charged vacancies, and twice that for doubly charged ones. VO breakup, with a rough barrier of $2$ eV and an attempt rate of $10^{13}$ s$^{-1}$, has a rate of $3\times10^{-21}$ s$^{-1}$ at $300$ K and is negligible. Vacancy migration in n-type material can have a lower barrier. That effect is not small for uncorrelated vacancies under a steady beam, where it favours VO: changing the barrier to $0.18$ eV, with all else fixed, lowers their ratio to $3\times10^{-12}$. The correlated part does not contain $D$, so a lower barrier alone leaves it unchanged. However, the fast vacancy in n-type silicon is negatively charged, and two such vacancies repel each other, a force this model leaves out. Even for single charges the Coulomb energy reaches $k_BT$ at a separation of $4.8$ nm. If the vacancies keep their charge, they therefore meet less often by either route, and the value $p=0.22$ applies only to neutral ones.

\textbf{Q:} When should I stop expecting VO to win?

\textbf{A:} There are two warning signs. One is a total vacancy dose comparable with the oxygen density: then $N/O$ is no longer small, VO is converted to $V_2O$, and the bound in Eq.~\eqref{eq:bound} no longer protects the result. In purer silicon this happens at a lower dose, and other traps may also matter.

The other is a dense collision cascade, such as a heavy recoil can produce. The average vacancy density may still be tiny, but inside the cascade each vacancy can have several close neighbours. Equation~\eqref{eq:corr}, written for isolated pairs, then no longer applies, and divacancies or larger clusters can form before the vacancies reach the surrounding oxygen. The average over the wafer cannot reveal this. Nor is a local vacancy density above that of oxygen enough: two vacancies born $3$ nm apart are much closer than the oxygen spacing of about $10$ nm, yet they usually miss each other. What counts is how many neighbours a vacancy has and how near they are. By Eq.~\eqref{eq:p}, each neighbour at $r\ll L$ offers a meeting chance of about $R_{VV}/r$, and the warning applies when these chances add up to about one. A large share of the vacancies then pairs, although VO may still be the more numerous defect. The numerical output below gives the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature: 300 K
oxygen density: 1e+18 cm^-3
electron flux: 1e+13 cm^-2 s^-1
surviving vacancies per electron path: 0.1 cm^-1
exposure: 1000 s
vacancy generation rate G: 1e+12 cm^-3 s^-1
total migrating vacancies N: 1e+15 cm^-3
capture radius R_O: 0.5 nm
capture radius R_VV: 0.8 nm
diffusivity prefactor: 0.001 cm^2/s
vacancy migration energy: 0.45 eV
vacancy diffusivity D: 2.756e-11 cm^2/s
capture coefficient K_O: 1.732e-17 cm^3/s
pair coefficient K_VV: 2.771e-17 cm^3/s
vacancy lifetime tau: 0.05774 s
steady free-vacancy density: 5.774e+10 cm^-3
capture length L: 12.62 nm
walk lifetime / formula: 0.9604
two-walker meeting time / formula: 0.958
V2/VO at O=1e+18 cm^-3: rate equations 9.248e-08, steady law 9.239e-08
V2/VO at O=1e+17 cm^-3: rate equations 9.329e-06, steady law 9.239e-06
V2/VO at O=1e+16 cm^-3: rate equations 0.001017, steady law 0.0009239
VO after exposure, O=1e18: 9.989e+14 cm^-3
uncorrelated V2 after exposure, O=1e18: 9.238e+07 cm^-3
upper bound on V2/N, any dose history: 0.0008
V2/N, sudden release: 0.0007983
V2/N, pulse of length tau: 0.0005875
fraction f born in pairs: 0.1
birth separation: 3 nm
meeting probability p, formula: 0.224
meeting probability p, walk: 0.225
test separation: 6 nm
p at test separation, formula: 0.08829
p at test separation, walk: 0.08643
p at test separation, no oxygen: 0.1333
f times p (must be below 2/3): 0.0224
V2/VO from same-recoil pairs: 0.01146
VO/V2 from same-recoil pairs: 87.29
neglected: V2O/VO from accumulated VO: 0.0005001
neglected: V2O per vacancy, same recoil: 0.0007167
neglected: assumed charged donor density: 1e+15 cm^-3
neglected: Coulomb capture radius: 4.761 nm
neglected: donor/oxygen capture rate: 0.009521
neglected: oxygen/vacancy diffusivity: 3.643e-33
neglected: VO breakup rate: 2.52e-21 s^-1
lower migration energy (n-type): 0.18 eV
steady V2/VO with lower energy: 2.69e-12
cold temperature: 150 K
vacancy lifetime when cold: 2.095e+06 s
\end{verbatim}
